# Width of an isolated step bunch on a stressed surface: a program that tests the result

```python
"""
Result under test: N like-sense steps with energy per unit step length
    E = sum_{i<j} [ alpha1*ln(d_ij) + alpha2/d_ij**2 ]
form a bunch whose width tends to s*sqrt(8 N) and whose mean spacing tends to
s*sqrt(8/N), where s = sqrt(alpha2/alpha1). The equilibrium positions are
s times the zeros of the Hermite polynomial H_N.
Symbols: d_ij step separation; alpha1 strength of the elastic attraction;
alpha2 strength of the dipole repulsion. "Reduced" means lengths in s and
energies in alpha1. Numerical example: eV and angstrom.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar, root

rng = np.random.default_rng(4)


def hermite_zeros(n):
    """Zeros of H_n from the three-term recurrence matrix."""
    return eigh_tridiagonal(np.zeros(n), np.sqrt(np.arange(1, n) / 2),
                            eigvals_only=True)


def energy_gradient(log_gaps, period=None):
    """Reduced bunch energy and its gradient in the logarithms of the gaps."""
    gaps = np.exp(log_gaps)
    x = np.concatenate(([0.0], np.cumsum(gaps)))
    n = len(x)
    i, j = np.triu_indices(n, 1)
    d = x[j] - x[i]
    if period is None:
        energy = np.sum(np.log(d) + 1 / d**2)
        slope = 1 / d - 2 / d**3
    else:  # all periodic images of every step summed in closed form
        q = np.pi / period
        sine, cosine = np.sin(q * d), np.cos(q * d)
        energy = np.sum(np.log(np.abs(sine) / q) + q**2 / sine**2)
        slope = q * cosine / sine - 2 * q**3 * cosine / sine**3
    grad_x = np.bincount(j, slope, n) - np.bincount(i, slope, n)
    grad_gap = np.cumsum(grad_x[::-1])[::-1][1:]
    return energy, grad_gap * gaps


def relaxed_bunch(n, period=None):
    """Minimize the energy from irregular gaps, then polish the force balance."""
    start = np.log(rng.uniform(0.5, 1.5, n - 1))
    rough = minimize(energy_gradient, start, args=(period,), jac=True,
                     method="BFGS", options={"maxiter": 2000})
    fine = root(lambda y: energy_gradient(y, period)[1], rough.x, tol=1e-12)
    assert np.max(np.abs(energy_gradient(fine.x, period)[1])) < 1e-7
    x = np.concatenate(([0.0], np.cumsum(np.exp(fine.x))))
    return x - x.mean()


# --- Elastic half-space under a shear traction cos(k x): solve from scratch ---
X, Z = sp.symbols("x z", real=True)
A, B, C, D = sp.symbols("A B C D")
for nu_t in (sp.Rational(1, 5), sp.Rational(2, 5)):
    young_t, k_t = sp.Integer(3), sp.Integer(2)
    lam_t = young_t * nu_t / ((1 + nu_t) * (1 - 2 * nu_t))
    mu_t = young_t / (2 * (1 + nu_t))
    u = (A + B * Z) * sp.exp(k_t * Z) * sp.cos(k_t * X)
    w = (C + D * Z) * sp.exp(k_t * Z) * sp.sin(k_t * X)
    exx, ezz = sp.diff(u, X), sp.diff(w, Z)
    exz = (sp.diff(u, Z) + sp.diff(w, X)) / 2
    sxx = lam_t * (exx + ezz) + 2 * mu_t * exx
    szz = lam_t * (exx + ezz) + 2 * mu_t * ezz
    sxz = 2 * mu_t * exz
    bal_x = sp.expand((sp.diff(sxx, X) + sp.diff(sxz, Z)) * sp.exp(-k_t * Z))
    bal_z = sp.expand((sp.diff(sxz, X) + sp.diff(szz, Z)) * sp.exp(-k_t * Z))
    quarter = sp.pi / (2 * k_t)
    equations = [bal_x.subs({X: 0, Z: 0}), bal_x.subs({X: 0, Z: 1}),
                 bal_z.subs({X: quarter, Z: 0}), bal_z.subs({X: quarter, Z: 1}),
                 sxz.subs({X: 0, Z: 0}) - 1, szz.subs({X: quarter, Z: 0})]
    sol = sp.solve(equations, [A, B, C, D], dict=True)[0]
    surface_u = float(sol[A])
    assert abs(surface_u - float(2 * (1 - nu_t**2) / (young_t * k_t))) < 1e-12
    density = ((sxx * exx + szz * ezz + 2 * sxz * exz) / 2).subs(sol)
    density_f = sp.lambdify((X, Z), density, "numpy")
    x_period = np.arange(16) * np.pi / 16
    stored = quad(lambda z: np.mean(density_f(x_period, z)), -20, 0)[0]
    # stored energy is half the load work, so the net change is minus that half
    assert abs(stored - surface_u / 4) < 1e-8

# Fourier inversion of 1/k gives minus the logarithm (short-wave cutoff 0.05)
log_integral = quad(lambda k: (np.cos(k) - np.cos(3 * k)) / k * np.exp(-0.05 * k),
                    0, 500, limit=3000)[0]
assert abs(log_integral - np.log(3)) < 2e-3  # cutoff shifts it by about 1e-3

# --- Inputs of the example (rough typical or round model values) ---
young_GPa, poisson, strain = 300.0, 0.2, 0.01
step_height, lattice = 2.6, 3.2
alpha2, stiffness, temperature = 0.5, 0.2, 1300.0
miscut_deg, n_steps = 0.5, 10

young = young_GPa * 1e9 * 1e-30 / constants.e
stress = young * strain / (1 - poisson)
line_force = stress * step_height
compliance = 2 * (1 - poisson**2) / (np.pi * young)
alpha1 = compliance * line_force**2
dipole = np.sqrt(alpha2 / compliance)
s = np.sqrt(alpha2 / alpha1)

# Explicit line forces: monopole plus a close force pair on each of two steps
sep, arm = 15.0, 0.05
loads = np.array([line_force, dipole / arm, -dipole / arm])
places = np.array([0.0, arm / 2, -arm / 2])
direct = compliance * np.sum(np.outer(loads, loads)
                             * np.log(np.abs(sep + places[None, :] - places[:, None])))
assert abs(direct - alpha1 * np.log(sep) - alpha2 / sep**2) < 1e-6

# --- Direct minimization against Hermite zeros, for several bunch sizes ---
worst = 0.0
for n in (2, 5, 10, 10, 10, 20, 40):
    x = relaxed_bunch(n)
    worst = max(worst, np.max(np.abs(x - hermite_zeros(n))))
    assert abs(np.sqrt(np.mean(x**2)) - np.sqrt((n - 1) / 2)) < 1e-6
assert worst < 1e-6

# Rewriting of the energy through W, at positions far from equilibrium
x = np.cumsum(rng.uniform(0.4, 1.6, 7)) - 3
diff = x[:, None] - x[None, :] + np.eye(7)
off = 1 - np.eye(7)
pair_d = np.abs(diff[np.triu_indices(7, 1)])
W = np.sum(x**2) / 2 - np.sum(np.log(pair_d))
grad_W = x - np.sum(off / diff, axis=1)
assert abs(np.sum(np.log(pair_d) + 1 / pair_d**2)
           - (grad_W @ grad_W / 2 - W + 7 * 6 / 2)) < 1e-9
# Gradient of E as (Hess W - 1) grad W, the step that gives uniqueness
laplacian = np.diag(np.sum(off / diff**2, axis=1)) - off / diff**2
grad_E = np.sum(off * (1 / diff - 2 / diff**3), axis=1)
assert np.max(np.abs(grad_E - laplacian @ grad_W)) < 1e-9

# Stiffness matrix of the bunch: stable, with eigenvalues k(k-1)
zeros = hermite_zeros(n_steps)
diff = zeros[:, None] - zeros[None, :] + np.eye(n_steps)
curvature = (1 - np.eye(n_steps)) * (-1 / diff**2 + 6 / diff**4)
hessian = np.diag(curvature.sum(axis=1)) - curvature
order = np.arange(1, n_steps + 1)
assert np.allclose(np.linalg.eigvalsh(hessian), order * (order - 1), atol=1e-7)

# --- Uniform-spacing estimate ---
def uniform_spacing(n):
    k = np.arange(1, n)
    return np.sqrt(4 * np.sum((n - k) / k**2) / (n * (n - 1)))


def uniform_energy(log_l, n):
    return energy_gradient(np.full(n - 1, log_l))[0]


best = minimize_scalar(uniform_energy, bounds=(-3, 2), args=(n_steps,),
                       method="bounded", options={"xatol": 1e-9})
assert abs(np.exp(best.x) - uniform_spacing(n_steps)) < 1e-5
assert abs(uniform_spacing(20000) * np.sqrt(20000)
           / np.sqrt(2 * np.pi**2 / 3) - 1) < 1e-3

# --- Continuum profile and large-N laws ---
n_c = 50
edge = np.sqrt(2 * n_c)
rho = lambda y: np.sqrt(max(edge**2 - y**2, 0.0)) / np.pi
assert abs(quad(rho, -edge, edge)[0] - n_c) < 1e-5
for y0 in (1.0, 4.0, 7.0):
    attraction = -quad(rho, -edge, edge, weight="cauchy", wvar=y0, limit=500)[0]
    rho_slope = (rho(y0 + 1e-4) - rho(y0 - 1e-4)) / 2e-4
    assert abs(attraction + np.pi**2 * rho(y0) * rho_slope) < 1e-4

width_red = {n: np.ptp(hermite_zeros(n)) for n in (10, 20, 100, 200, 1000, 2000)}
exponents = {}
for n in (10, 100, 1000):
    p_width = np.log2(width_red[2 * n] / width_red[n])
    p_gap = p_width - np.log2((2 * n - 1) / (n - 1))
    exponents[n] = (p_width, p_gap)
assert abs(exponents[1000][0] - 0.5) < 0.01
assert abs(exponents[1000][1] + 0.5) < 0.01
assert abs(width_red[2000] / np.sqrt(8 * 2000) - 1) < 0.01
big = hermite_zeros(1000)
assert abs(np.min(np.diff(big)) * np.sqrt(2000) / np.pi - 1) < 2e-3
inside = np.mean(np.abs(big) < np.sqrt(2000) / 2)
expected = quad(lambda t: 2 / np.pi * np.sqrt(1 - t * t), -0.5, 0.5)[0]
assert abs(inside - expected) < 3e-3  # counting resolution of 1000 steps

# --- Neighbouring bunches: dilation from a full periodic calculation ---
period_t = 200.0
dilation_direct = (np.std(relaxed_bunch(n_steps, period_t)) / np.std(zeros)) - 1
dilation_law = np.pi**2 * n_steps / (6 * period_t**2)
assert abs(dilation_direct / dilation_law - 1) < 0.02

# --- Thermal wandering: exact ring state checked by its local energy ---
tau = constants.k * temperature / constants.e
lam = (1 + np.sqrt(1 + 4 * alpha2 * stiffness / tau**2)) / 2
ring, m = 60.0, 4
q = np.pi / ring
pairs = np.triu_indices(m, 1)


def ring_state(pos):
    return np.prod(np.abs(np.sin(q * (pos[pairs[0]] - pos[pairs[1]])))**lam)


ring_energy = tau**2 / (2 * stiffness) * q**2 * lam**2 * m * (m**2 - 1) / 3
for pos in (np.array([0.0, 14.0, 31.0, 44.0]), np.array([1.0, 13.0, 30.0, 48.0])):
    shift, lap = 0.02, 0.0
    for a in range(m):
        e = np.eye(m)[a] * shift
        lap += (ring_state(pos + e) - 2 * ring_state(pos)
                + ring_state(pos - e)) / shift**2
    potential = alpha2 * np.sum(q**2 / np.sin(q * (pos[pairs[0]] - pos[pairs[1]]))**2)
    local = -tau**2 / (2 * stiffness) * lap / ring_state(pos) + potential
    assert abs(local / ring_energy - 1) < 1e-3
alpha2_thermal = tau**2 * lam**2 / stiffness
thermal_factor = np.sqrt(alpha2_thermal / alpha2)

# --- Example results ---
width = s * np.ptp(zeros)
mean_gap = width / (n_steps - 1)
centre_gap = s * np.min(np.diff(zeros))
edge_gap = s * np.max(np.diff(zeros))
estimate_gap = s * uniform_spacing(n_steps)
bunch_period = n_steps * step_height / np.tan(np.radians(miscut_deg))
neighbour = np.pi**2 * n_steps * s**2 / (6 * bunch_period**2)
slope = step_height / centre_gap
alpha1_relaxed = compliance * (0.9 * line_force)**2
relaxed_width = np.sqrt(alpha2 / alpha1_relaxed) * np.ptp(zeros)
n_limit = (np.pi * s / lattice)**2 / 2

print(f"Young modulus (rough, GaN): {young_GPa:.0f} GPa = {young:.4f} eV/A^3")
print(f"Poisson ratio (rough): {poisson:.2f}; misfit strain: {strain:.3f}")
print(f"step height (rough): {step_height:.1f} A; lattice spacing (rough): {lattice:.1f} A")
print(f"repulsion alpha2 (model): {alpha2:.2f} eV A")
print(f"step stiffness (model): {stiffness:.2f} eV/A")
print(f"growth temperature (rough): {temperature:.0f} K; kT = {tau:.4f} eV")
print(f"miscut: {miscut_deg:.1f} degree; steps in bunch N = {n_steps}")
print(f"misfit stress: {stress:.5f} eV/A^3")
print(f"line force F: {line_force:.5f} eV/A^2")
print(f"compliance c: {compliance:.4f} A^3/eV")
print(f"force dipole D: {dipole:.4f} eV/A")
print(f"attraction alpha1: {alpha1:.4e} eV/A")
print(f"length s: {s:.2f} A")
print(f"exact width: {width:.1f} A = {width / 10:.2f} nm")
print(f"exact mean spacing: {mean_gap:.2f} A = {mean_gap / 10:.3f} nm")
print(f"central gap: {centre_gap:.2f} A; edge gap: {edge_gap:.2f} A")
print(f"rms half-width: {s * np.std(zeros):.2f} A")
print(f"uniform estimate, spacing: {estimate_gap:.2f} A")
print(f"uniform estimate, width: {estimate_gap * (n_steps - 1):.1f} A")
print(f"large-N law s*sqrt(8N) at this N: {s * np.sqrt(8 * n_steps):.1f} A")
print(f"large-N central gap at this N: {s * np.pi / np.sqrt(2 * n_steps):.2f} A")
print(f"limit ratio, uniform/exact spacing: {np.sqrt(2 * np.pi**2 / 3 / 8):.4f}")
for n in (5, 10, 20, 40):
    h = s * hermite_zeros(n)
    print(f"N={n}: width {np.ptp(h):.1f} A, mean spacing {np.ptp(h) / (n - 1):.2f} A, "
          f"smallest gap {np.min(np.diff(h)):.2f} A")
for n, (p_width, p_gap) in exponents.items():
    print(f"exponents N={n} to {2 * n}: width {p_width:.4f}, mean spacing {p_gap:.4f}")
for n in (10, 100, 1000):
    print(f"width / (s*sqrt(8N)) at N={n}: {width_red[n] / np.sqrt(8 * n):.4f}")
print(f"largest deviation, minimized steps from Hermite zeros: {worst:.1e} s")
print(f"thermal exponent lambda: {lam:.3f}")
print(f"thermal alpha2: {alpha2_thermal:.3f} eV A")
print(f"thermal widening factor (estimate): {thermal_factor:.3f}")
print(f"width with thermal widening (estimate): {width * thermal_factor:.0f} A")
print(f"distance between bunches: {bunch_period:.0f} A")
print(f"relative dilation by neighbouring bunches: {neighbour:.2e}")
print(f"periodic test at L=200 s: direct {dilation_direct:.3e}, law {dilation_law:.3e}")
print(f"largest slope: {slope:.3f} = {np.degrees(np.arctan(slope)):.1f} degree")
print(f"lattice spacing / central gap: {lattice / centre_gap:.3f}")
print(f"width after 10 percent strain relaxation: {relaxed_width:.1f} A")
print(f"N at which central gap equals lattice spacing: {n_limit:.0f}")
print("all assertions hold")
```

Output:

```
Young modulus (rough, GaN): 300 GPa = 1.8725 eV/A^3
Poisson ratio (rough): 0.20; misfit strain: 0.010
step height (rough): 2.6 A; lattice spacing (rough): 3.2 A
repulsion alpha2 (model): 0.50 eV A
step stiffness (model): 0.20 eV/A
growth temperature (rough): 1300 K; kT = 0.1120 eV
miscut: 0.5 degree; steps in bunch N = 10
misfit stress: 0.02341 eV/A^3
line force F: 0.06085 eV/A^2
compliance c: 0.3264 A^3/eV
force dipole D: 1.2377 eV/A
attraction alpha1: 1.2087e-03 eV/A
length s: 20.34 A
exact width: 139.8 A = 13.98 nm
exact mean spacing: 15.53 A = 1.553 nm
central gap: 13.95 A; edge gap: 18.37 A
rms half-width: 43.14 A
uniform estimate, spacing: 15.20 A
uniform estimate, width: 136.8 A
large-N law s*sqrt(8N) at this N: 181.9 A
large-N central gap at this N: 14.29 A
limit ratio, uniform/exact spacing: 0.9069
N=5: width 82.2 A, mean spacing 20.54 A, smallest gap 19.50 A
N=10: width 139.8 A, mean spacing 15.53 A, smallest gap 13.95 A
N=20: width 219.1 A, mean spacing 11.53 A, smallest gap 9.98 A
N=40: width 329.4 A, mean spacing 8.45 A, smallest gap 7.10 A
exponents N=10 to 20: width 0.6488, mean spacing -0.4292
exponents N=100 to 200: width 0.5286, mean spacing -0.4787
exponents N=1000 to 2000: width 0.5061, mean spacing -0.4946
width / (s*sqrt(8N)) at N=10: 0.7683
width / (s*sqrt(8N)) at N=100: 0.9480
width / (s*sqrt(8N)) at N=1000: 0.9885
largest deviation, minimized steps from Hermite zeros: 2.3e-14 s
thermal exponent lambda: 3.367
thermal alpha2: 0.711 eV A
thermal widening factor (estimate): 1.193
width with thermal widening (estimate): 167 A
distance between bunches: 2979 A
relative dilation by neighbouring bunches: 7.67e-04
periodic test at L=200 s: direct 4.119e-04, law 4.112e-04
largest slope: 0.186 = 10.6 degree
lattice spacing / central gap: 0.229
width after 10 percent strain relaxation: 155.3 A
N at which central gap equals lattice spacing: 199
all assertions hold
```
